# Leading quantum correction to a harmonic atomic hopping rate: a program that tests the result

```python
"""Quantum correction to a harmonic hopping rate.

Result under test:
  k/k_cl = 1 + (hbar*beta)^2/24 * (Tr D_min - Tr D_sad) + higher orders
k     : quantum harmonic rate including the Wigner tunnelling factor
k_cl  : classical harmonic rate with the same potential barrier
D     : mass-weighted Hessian (s^-2) at the minimum or at the saddle
beta  : 1/(k_B T)
Example: vacancy hop in an fcc crystal with Morse pair forces.
Working units inside the crystal part: eV and nm.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize, minimize_scalar

HBAR, KB, EV = const.hbar, const.k, const.e
KB_EV = KB / EV
WELL, ALPHA, R0 = 0.5, 14.0, 0.29       # eV, 1/nm, nm
MASS_U = 103.0                          # atomic mass units
MASS = MASS_U * const.atomic_mass
TO_OMEGA2 = EV / 1e-18 / MASS           # eV/nm^2 -> s^-2


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---------- transmission of a parabolic barrier from the wave equation
def transmission_numeric(eps, edge=12.0):
    """Energy eps in units of hbar*omega_b; outgoing wave on the right."""
    k = np.sqrt(edge**2 + 2 * eps)
    slope = edge / k
    start = np.array([1.0 + 0j, 1j * k - slope / (2 * k)])
    sol = solve_ivp(lambda x, y: [y[1], -(x * x + 2 * eps) * y[0]],
                    (edge, -edge), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    psi, dpsi = sol.y[:, -1]
    difference = (dpsi - slope / (2 * k) * psi) / (1j * k)
    incident = (psi + difference) / 2
    return 1 / abs(incident)**2


for eps in (-0.3, 0.0, 0.4):
    formula = 1 / (1 + np.exp(-2 * np.pi * eps))
    assert abs(transmission_numeric(eps) - formula) < 1e-3


# ---------- rate from level sums and flux quadrature (hbar = 1)
def rate_from_levels(beta, minimum, bound, barrier):
    def level_sum(w):
        n = np.arange(int(45 / (beta * w)) + 2)
        return np.exp(-beta * w * (n + 0.5)).sum()
    energy = np.arange(-8.0, 45 / beta, 0.01)
    flux = np.exp(-beta * energy) / (1 + np.exp(-2*np.pi*energy/barrier))
    integral = flux.sum() * 0.01
    q_min = np.prod([level_sum(w) for w in minimum])
    return integral * level_sum(bound) / (2 * np.pi * q_min)


minimum_modes = (0.9, 1.1)
for barrier, bound in ((1.0, np.sqrt(1.69)), (0.5, np.sqrt(0.94))):
    beta = 0.2
    classical = np.prod(minimum_modes) / bound / (2 * np.pi)
    measured = rate_from_levels(beta, minimum_modes, bound, barrier)
    measured = measured / classical - 1
    trace_gap = sum(w*w for w in minimum_modes) - (bound**2 - barrier**2)
    predicted = beta**2 / 24 * trace_gap
    assert abs(measured / predicted - 1) < 3e-3
    beta = 1.0
    closed = (np.prod([2*np.sinh(beta*w/2) for w in minimum_modes])
              / (2*np.sinh(beta*bound/2)) / (2*np.pi*beta)
              * (beta*barrier/2) / np.sin(beta*barrier/2))
    direct = rate_from_levels(beta, minimum_modes, bound, barrier)
    assert abs(direct / closed - 1) < 1e-8


# ---------- Morse crystal
def morse(r):
    e = np.exp(-ALPHA * (r - R0))
    return (WELL * (e*e - 2*e), 2*WELL*ALPHA * (e - e*e),
            2*WELL*ALPHA**2 * (2*e*e - e))


def image_shifts(length, images):
    span = range(-images, images + 1)
    return length * np.array(list(product(span, repeat=3)), float)


def separations(pos, length, images):
    d = pos[:, None] - pos[None]
    d -= length * np.round(d / length)
    v = d[None] + image_shifts(length, images)[:, None, None]
    r = np.sqrt((v * v).sum(-1))
    diagonal = np.arange(len(pos))
    r[:, diagonal, diagonal] = 1e3      # removes self-interaction
    return v, r


def energy_gradient(pos, length, images):
    v, r = separations(pos, length, images)
    phi, d1, _ = morse(r)
    return 0.5 * phi.sum(), np.einsum("sij,sijk->ik", d1 / r, v)


def hessian(pos, length, images):
    v, r = separations(pos, length, images)
    _, d1, d2 = morse(r)
    unit = v / r[..., None]
    tangential = d1 / r
    weighted = (d2 - tangential)[..., None] * unit
    block = np.einsum("sija,sijb->ijab", weighted, unit)
    block += tangential.sum(0)[:, :, None, None] * np.eye(3)
    h = -block
    idx = np.arange(len(pos))
    h[idx, idx] = block.sum(axis=1)
    size = 3 * len(pos)
    h = h.transpose(0, 2, 1, 3).reshape(size, size)
    return 0.5 * (h + h.T)


def find_stationary(pos, length, images):
    """Newton search; keeps the symmetry of the starting geometry."""
    pos = pos.copy()
    shift = np.tile(np.eye(3), (len(pos), 1))
    fix = 100.0 * shift @ shift.T / len(pos)
    for _ in range(50):
        energy, grad = energy_gradient(pos, length, images)
        h = hessian(pos, length, images)
        if np.abs(grad).max() < 1e-6:
            return pos, energy, h
        step = -np.linalg.solve(h + fix, grad.ravel())
        step *= min(1.0, 0.02 / np.abs(step).max())
        pos += step.reshape(-1, 3)
    raise AssertionError("stationary point not converged")


def fcc_sites(a, n):
    basis = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
    cells = np.array(list(product(range(n), repeat=3)), float)
    return a * (cells[:, None] + basis[None]).reshape(-1, 3)


def split_modes(h_scaled):
    """Squared frequencies without the three uniform translations."""
    values = np.linalg.eigvalsh(h_scaled)
    order = np.argsort(np.abs(values))
    assert np.abs(values[order[:3]]).max() < 1e-5 * values.max()
    return np.sort(values[order[3:]])


def vacancy_hop(a, n, images):
    """Atom 0 jumps from (a/2, a/2, 0) into the vacancy at the origin."""
    start = fcc_sites(a, n)[1:]
    middle = start.copy()
    middle[0] = [a / 4, a / 4, 0]
    p0, e0, h0 = find_stationary(start, n * a, images)
    p1, e1, h1 = find_stationary(middle, n * a, images)
    w0, w1 = split_modes(h0 * TO_OMEGA2), split_modes(h1 * TO_OMEGA2)
    assert w0[0] > 0 and w1[0] < 0 < w1[1]
    log_ratio = 0.5 * (np.log(w0).sum() - np.log(w1[1:]).sum())
    return dict(p0=p0, p1=p1, e0=e0, e1=e1, h0=h0, h1=h1, w0=w0, w1=w1,
                barrier=e1 - e0, prefactor=np.exp(log_ratio) / (2*np.pi),
                gap=(np.trace(h0) - np.trace(h1)) * TO_OMEGA2)


def log_quantum_ratio(temp, w0, w1, full_parabola=False):
    """ln(k/k_cl) from the diagonalized spectra."""
    hb = HBAR / (KB * temp)

    def bound_part(w2):
        x = hb * np.sqrt(w2) / 2
        return np.log(np.sinh(x) / x).sum()
    u = hb * np.sqrt(-w1[0])
    kappa = (u/2) / np.sin(u/2) if full_parabola else 1 + u*u/24
    return bound_part(w0) - bound_part(w1[1:]) + np.log(kappa)


half = np.array([v for v in product(range(-10, 11), repeat=3)
                 if sum(v) % 2 == 0 and any(v)]) / 2
shell = np.sqrt((half**2).sum(1))


def energy_per_atom(a):
    return 0.5 * morse(a * shell)[0].sum()


a0 = minimize_scalar(energy_per_atom, bounds=(0.33, 0.43),
                     method="bounded", options={"xatol": 1e-10}).x
CELLS, IMAGES = 3, 1
LENGTH = CELLS * a0
hop = vacancy_hop(a0, CELLS, IMAGES)
w0, w1, gap = hop["w0"], hop["w1"], hop["gap"]

# Laplacian of the energy by finite differences, two atoms at the saddle
distance = np.linalg.norm(hop["p1"][1:] - hop["p1"][0]
                          - LENGTH * np.round((hop["p1"][1:]
                          - hop["p1"][0]) / LENGTH), axis=1)
window = 1 + np.argsort(distance)[:4]
lap0 = np.diag(hop["h0"]).reshape(-1, 3).sum(1)
lap1 = np.diag(hop["h1"]).reshape(-1, 3).sum(1)
for atom in (0, window[0]):
    h_step, total = 1e-3, 0.0
    for axis in range(3):
        for sign in (-1, 1):
            moved = hop["p1"].copy()
            moved[atom, axis] += sign * h_step
            total += energy_gradient(moved, LENGTH, IMAGES)[0] - hop["e1"]
    assert abs(total / h_step**2 / lap1[atom] - 1) < 2e-3

# leading order: spectra against traces, equal and random masses
hot = 20000.0
hb_hot = HBAR / (KB * hot)
coefficient = log_quantum_ratio(hot, w0, w1) * 24 / hb_hot**2
assert abs(coefficient / gap - 1) < 2e-3
relative_mass = np.random.default_rng(5).uniform(0.5, 2.0, len(lap0))
root = np.sqrt(np.repeat(relative_mass, 3))
mixed0 = split_modes(hop["h0"] * TO_OMEGA2 / np.outer(root, root))
mixed1 = split_modes(hop["h1"] * TO_OMEGA2 / np.outer(root, root))
mixed_gap = ((lap0 - lap1) / relative_mass).sum() * TO_OMEGA2
mixed_coefficient = log_quantum_ratio(hot, mixed0, mixed1)*24/hb_hot**2
assert abs(mixed_coefficient / mixed_gap - 1) < 2e-3

# next order
square_gap = ((hop["h0"]**2).sum() - (hop["h1"]**2).sum()) * TO_OMEGA2**2


def fourth_order(temp, full_parabola=False):
    hb = HBAR / (KB * temp)
    value = -hb**4 * square_gap / 2880
    return value if full_parabola else value - 7*hb**4*w1[0]**2/5760


for full in (False, True):
    hb = HBAR / (KB * 10000.0)
    rest = log_quantum_ratio(10000.0, w0, w1, full) - hb**2 * gap / 24
    assert abs(rest / fourth_order(10000.0, full) - 1) < 0.02

# descent from the saddle must end in the vacancy minimum
unstable = np.linalg.eigh(hop["h1"])[1][:, 0]
SCALE = 0.005


def descent_target(y):
    e, g = energy_gradient(SCALE * y.reshape(-1, 3), LENGTH, IMAGES)
    return e - hop["e1"], SCALE * g.ravel()


pushed = (hop["p1"].ravel() + 0.01 * unstable) / SCALE
descent = minimize(descent_target, pushed, jac=True, method="L-BFGS-B",
                   options={"maxiter": 150})
assert abs(descent.fun + hop["barrier"]) < 5e-3

# ---------- neglected effects at the temperature of use
T_USE = 400.0
kt = KB_EV * T_USE


def classical_rate(data, temp):
    return data["prefactor"] * np.exp(-data["barrier"] / (KB_EV * temp))


def crystal_log_frequency(a):
    h = hessian(fcc_sites(a, CELLS), CELLS * a, IMAGES)
    return 0.5 * np.log(split_modes(h)).sum()


d = 0.002
slope = (crystal_log_frequency(a0*(1+d))
         - crystal_log_frequency(a0*(1-d))) / (2*d)
stiffness = 4 * CELLS**3 * (energy_per_atom(a0*(1+d))
                            + energy_per_atom(a0*(1-d))
                            - 2*energy_per_atom(a0)) / d**2
strain = -kt * slope / stiffness
expanded = vacancy_hop(a0 * (1 + strain), CELLS, IMAGES)
expansion_factor = classical_rate(expanded, T_USE)/classical_rate(hop, T_USE)


def local_anharmonic_factor(pos, h, at_saddle, order):
    """Configuration integral of atom 0 over its harmonic value."""
    k, vec = np.linalg.eigh(h[:3, :3])
    if at_saddle:
        along = np.abs(np.array([1, 1, 0]) @ vec)
        keep = np.arange(3) != np.argmax(along)
        k, vec = k[keep], vec[:, keep]
    assert k.min() > 0
    x, w = np.polynomial.hermite.hermgauss(order)
    nodes = np.array(list(product(x, repeat=len(k))))
    weights = np.prod(list(product(w, repeat=len(k))), axis=1)
    moves = np.vstack([np.zeros(3), (nodes * np.sqrt(2*kt/k)) @ vec.T])
    base = pos[0] - pos[1:]
    base -= LENGTH * np.round(base / LENGTH)
    energy = np.zeros(len(moves))
    for s in image_shifts(LENGTH, IMAGES):
        r = np.linalg.norm(moves[:, None] + base[None] + s, axis=2)
        energy += morse(r)[0].sum(1)
    excess = (energy[1:] - energy[0]) / kt - (nodes**2).sum(1)
    return (weights * np.exp(-excess)).sum() / np.pi**(len(k) / 2)


def anharmonic_ratio(order):
    return (local_anharmonic_factor(hop["p1"], hop["h1"], True, order)
            / local_anharmonic_factor(hop["p0"], hop["h0"], False, order))


anharmonic = anharmonic_ratio(10)
assert abs(anharmonic / anharmonic_ratio(8) - 1) < 0.01
small = vacancy_hop(a0, 2, 2)

# ---------- printed numbers
show("Morse well depth", WELL, "eV", ".2f")
show("Morse inverse length", ALPHA, "nm^-1", ".1f")
show("Morse pair distance", R0, "nm", ".2f")
show("atomic mass", MASS_U, "u", ".0f")
show("sites in the periodic cell", 4 * CELLS**3, "", "d")
show("lattice constant", a0, "nm")
show("cohesive energy per atom", -energy_per_atom(a0), "eV", ".3f")
show("hop barrier", hop["barrier"], "eV")
show("classical prefactor", hop["prefactor"] / 1e12, "THz", ".3f")
show("highest frequency at minimum", np.sqrt(w0[-1])/(2e12*np.pi), "THz", ".3f")
show("highest frequency at saddle", np.sqrt(w1[-1])/(2e12*np.pi), "THz", ".3f")
show("unstable frequency (modulus)", np.sqrt(-w1[0])/(2e12*np.pi), "THz", ".3f")
show("trace at minimum", lap0.sum()*TO_OMEGA2/1e26, "1e26 s^-2", ".3f")
show("trace at saddle", lap1.sum()*TO_OMEGA2/1e26, "1e26 s^-2", ".3f")
show("trace difference, minimum - saddle", gap/1e26, "1e26 s^-2", ".3f")
change = (lap0 - lap1) * TO_OMEGA2 / 1e26
show("  part of jumping atom", change[0], "1e26 s^-2", ".3f")
show("  part of four window atoms", change[window].sum(), "1e26 s^-2", ".3f")
show("  part of all other atoms", change.sum() - change[0]
     - change[window].sum(), "1e26 s^-2", ".3f")
for temp in (300.0, 400.0, 600.0):
    hb = HBAR / (KB * temp)
    tag = f"{temp:.0f} K "
    show(tag + "classical rate", classical_rate(hop, temp), "s^-1", ".3e")
    show(tag + "leading correction", 100*hb**2*gap/24, "%", ".3f")
    show(tag + "k/k_cl - 1, Wigner",
         100*np.expm1(log_quantum_ratio(temp, w0, w1)), "%", ".3f")
    show(tag + "k/k_cl - 1, full parabola",
         100*np.expm1(log_quantum_ratio(temp, w0, w1, True)), "%", ".3f")
hb = HBAR / (KB * T_USE)
show("400 K term of minimum modes", 100*hb**2*w0.sum()/24, "%", ".2f")
show("400 K term of bound saddle modes", -100*hb**2*w1[1:].sum()/24, "%", ".2f")
show("400 K term of tunnelling", -100*hb**2*w1[0]/24, "%", ".3f")
show("400 K fourth-order term of ln(k/k_cl)", 100*fourth_order(T_USE), "%")
show("400 K equivalent barrier shift", -1000*kt*hb**2*gap/24, "meV", ".3f")
w_top = np.sqrt(max(w0[-1], w1[-1], -w1[0]))
show("series converges above", HBAR*w_top/(2*np.pi*KB), "K", ".1f")
show("random-mass test: coefficient / trace", mixed_coefficient/mixed_gap,
     "", ".6f")
show("400 K thermal strain, linear classical estimate", 100*strain, "%", ".3f")
show("barrier change by that strain",
     1000*(expanded["barrier"] - hop["barrier"]), "meV", ".2f")
show("400 K rate factor by that strain", expansion_factor, "", ".3f")
show("400 K rate factor, local anharmonicity", anharmonic, "", ".3f")
show("32-site cell: barrier", small["barrier"], "eV")
show("32-site cell: trace difference", small["gap"]/1e26, "1e26 s^-2", ".3f")
print("all tests passed")
```

Printed output:

```
Morse well depth: 0.50 eV
Morse inverse length: 14.0 nm^-1
Morse pair distance: 0.29 nm
atomic mass: 103 u
sites in the periodic cell: 108
lattice constant: 0.3721 nm
cohesive energy per atom: 4.841 eV
hop barrier: 1.2499 eV
classical prefactor: 7.379 THz
highest frequency at minimum: 9.749 THz
highest frequency at saddle: 10.328 THz
unstable frequency (modulus): 2.782 THz
trace at minimum: 5219.921 1e26 s^-2
trace at saddle: 5227.689 1e26 s^-2
trace difference, minimum - saddle: -7.769 1e26 s^-2
  part of jumping atom: 7.977 1e26 s^-2
  part of four window atoms: -23.359 1e26 s^-2
  part of all other atoms: 7.613 1e26 s^-2
300 K classical rate: 7.414e-09 s^-1
300 K leading correction: -2.098 %
300 K k/k_cl - 1, Wigner: -1.852 %
300 K k/k_cl - 1, full parabola: -1.847 %
400 K classical rate: 1.317e-03 s^-1
400 K leading correction: -1.180 %
400 K k/k_cl - 1, Wigner: -1.100 %
400 K k/k_cl - 1, full parabola: -1.098 %
600 K classical rate: 2.339e+02 s^-1
600 K leading correction: -0.525 %
600 K k/k_cl - 1, Wigner: -0.508 %
600 K k/k_cl - 1, full parabola: -0.508 %
400 K term of minimum modes: 793.08 %
400 K term of bound saddle modes: -794.73 %
400 K term of tunnelling: 0.464 %
400 K fourth-order term of ln(k/k_cl): 0.0766 %
400 K equivalent barrier shift: 0.407 meV
series converges above: 78.9 K
random-mass test: coefficient / trace: 0.999965
400 K thermal strain, linear classical estimate: 0.304 %
barrier change by that strain: -11.30 meV
400 K rate factor by that strain: 1.381
400 K rate factor, local anharmonicity: 1.002
32-site cell: barrier: 1.1975 eV
32-site cell: trace difference: -7.049 1e26 s^-2
all tests passed
```
